Setting the thermoreflectance lock-in phase from the jump at zero delay

**Two readings, two picoseconds apart**

An aluminium film on GaN is heated by a modulated train of pump pulses and read by delayed probe pulses. In a numerical model of this experiment the lock-in amplifier gives, as temperatures,

1 ps before zero delay: in −0.00868 K, out −0.02014 K
1 ps after zero delay: in +0.28925 K, out −0.17523 K

Both channels jump. After rotation by one angle, 27.5°, and division by a constant 0.3266, the same readings become

1 ps before: in 0.00491 K, out −0.06697 K
1 ps after: in 1.03318 K, out −0.06697 K

The out-of-phase channel no longer notices the arrival of a pump pulse, yet it is not zero. Why is there such an angle, and why is it the unknown phase of the instrument? The answer comes from separating the signal into the pulse that has just arrived, the pulses before it, and the electronics.

**The pulse sum**

Pump pulses have period T, and pulse n passes the modulator at time nT with relative energy a_n. The delay stage stands in the pump path after the modulator. Advancing the pump by t makes pulse n reach the sample at nT − t, while probe pulse m arrives at mT. The age of pulse n at that moment is (m − n)T + t.

Let h(t) be the film temperature caused by one pulse with a_n = 1. It is zero for t < 0. I assume that the response is linear and the same for every pulse, and that reflectance follows temperature through a real coefficient. With q = m − n,

θ_m(t) = Σ_q h(qT + t) a_(m−q), over all q with qT + t > 0.

The lock-in multiplies by a reference at the modulation frequency ω₀ and averages over m. Cables, detector and amplifier add an unknown constant phase φ; their constant gain is set to 1:

M(t) = e^(iφ) ⟨θ_m(t) e^(−iω₀mT)⟩.

Since m = (m − q) + q, the exponential splits into e^(−iω₀(m−q)T) e^(−iω₀qT). A long average does not depend on where counting starts, so

M(t) = A e^(iφ) Z(t), A = ⟨a_n e^(−iω₀nT)⟩,

Z(t) = Σ_q h(qT + t) e^(−iω₀qT) = V_in + iV_out.

These relations contain no physical constants and read the same in atomic units. I take 0 < ω₀T < π and |t| < T.

**Contribution 1: the new pulse**

For t < 0 the youngest contributing pulse has q = 1. For t > 0 the pulse q = 0 joins, with the factor e⁰ = 1. The older terms are continuous at t = 0, because each h(qT + t) is then taken at a positive age, where h is smooth. Their sum is continuous too: after diffusion into a thick substrate h falls as t^(−1/2), so its slope falls as t^(−3/2). The slopes of all the terms therefore have a finite sum, and the total change vanishes in proportion to |t| as t → 0. Therefore

Z(0⁺) − Z(0⁻) = h(0⁺),

which is real. The measured jump is

ΔM = A e^(iφ) h(0⁺),

and its phase is α = φ + arg A, exactly the angle that must be removed from M to recover Z up to a positive factor. Requiring the imaginary part of e^(−iα)ΔM to vanish is the continuity condition. It fixes α up to a multiple of π. The known sign of the in-phase step settles that choice, and the ratio

R = −V_in/V_out

does not need it, since a rotation by π reverses both channels.

From the raw readings, ΔM = 0.29793 − 0.15509i K. Its phase is arctan(−0.15509/0.29793) = −27.5°.

**Contribution 2: the earlier pulses**

The imaginary part of the sum is

V_out(t) = −Σ_(q≥1) h(qT + t) sin(ω₀qT).

The term q = 0 is absent because sin 0 = 0. The same expression holds on both sides of zero delay, so both V_out and its slope are continuous. This is stronger than the condition used to set the phase.

It also shows what V_out measures: heat remembered from earlier pulses. In the example ω₀T = π/4. The terms q and q + 4 have opposite sines, and the older one is smaller if h decreases steadily. The terms q = 1, 2, 3 therefore win, and V_out is negative. In V_in the earlier pulses enter with cosines of both signs, which here nearly cancel and leave 0.005 K.

A purely exponential film, h = h₀e^(−γt), gives a closed form. With z = e^(−(γ+iω₀)T), the sum over q ≥ 1 is h₀e^(−γt) z/(1 − z). Multiplying numerator and denominator by 1 − z*,

V_out = −h₀ e^(−γt) e^(−γT) sin(ω₀T)/|1 − z|².

If the film forgets each pulse within a period, γT ≫ 1, V_out vanishes near zero delay, and R just after zero delay diverges. V_out also vanishes at ω₀T = π, where every sine in the general sum is zero. Where V_out vanishes, R cannot be measured. The first limit belongs to the exponential model only. The example has GT/c = 6.4, for which γ = G/c would give R ≈ 880, yet R is 14.8 at 0.1 ns: the slow t^(−1/2) tail from the substrate keeps V_out finite, and this tail is what makes R depend on the conductivity of the substrate.

**Contribution 3: modulation and electronics**

The pump is switched on for four pulses and off for four. The geometric sum gives

A = (1/8) Σ_(n=0..3) e^(−iπn/4) = (1/8)·2/(1 − e^(−iπ/4)) = e^(−i3π/8)/(8 sin(π/8)),

of size 0.3266 and phase −67.5°. The hidden instrument phase was set to 40°, so α should be 40° − 67.5° = −27.5°. The waveform needs no separate treatment, because A is common to all delays.

This was tested by following heat through 8000 pulses in a film of uniform temperature on a finely divided substrate. The jump returned −27.4996°, an error of 0.007 mrad, which is the drift of V_out between −1 and +1 ps (see the finite window below). In a second run the film was divided into 40 layers, with heating and reading concentrated within about 8 nm of the surface. The error was then 0.002 mrad. Heat spreading inside the metal changes h, but h remains real.

**Contribution 4: the position of the delay stage**

If the stage delays the probe instead, probe pulse m reaches the detector at mT + t. The reference has advanced, and Z is multiplied by e^(−iω₀t). The out-of-phase part becomes

V_out cos(ω₀t) − V_in sin(ω₀t).

It is still continuous at t = 0, but its slope there is V_out′ − ω₀V_in. As V_in jumps by h(0⁺), the slope changes by −ω₀h(0⁺), predicted as −0.0646 K/ns and found as −0.0645 K/ns in the simulation. At 3 ns the extra phase is 188.5 mrad. Left in place, it turns the ratio from 5.16 into 2.50.

**From ratio to conductivity**

The film has heat capacity c per area and receives fluence F. Heat crosses the interface with conductance G and enters a thick substrate of conductivity k and heat capacity C per volume. For time dependence e^(iωt), the decaying substrate solution is exp(−x√(iωC/k)). Its surface flux is j = ε√(iω) θ_s, with ε = √(kC) and θ_s the substrate surface temperature. The interface gives j = G(θ − θ_s), hence

θ = j[1/G + 1/(ε√(iω))].

Film energy balance, iωcθ + j = F, then yields

H(ω) = F/{iωc + 1/[1/G + 1/(ε√(iω))]}.

To sum the pulses, note that e^(−iω₀t)Z(t) = Σ_q h(qT + t)e^(−iω₀(qT+t)) has period T. Its m-th Fourier coefficient is an integral over one period; joining the periods gives one integral over all ages, equal to H(ω_m)/T with ω_m = ω₀ + 2πm/T. Thus

Z(t) = (1/T) Σ_m H(ω_m) e^(iω_m t).

The example has c = 2.43 J/(cm³ K) × 80 nm = 0.194 J/(m² K) and F = 0.02 mJ/cm² = 0.2 J/m². The expected jump is F/c = 1.029 K; the simulation gives 1.028 K between −1 and +1 ps. The formula gives R = 14.77, 10.26 and 5.16 at 0.1, 1 and 3 ns, and the simulated signal, rotated by the phase found from its own jump, agrees to the digits shown.

**Weighing the phase errors**

Suppose the chosen phase is too large by a small d. Then Z becomes Ze^(−id), so V_in changes by dV_out and V_out by −dV_in, where d multiplies the voltages. Hence

δ ln R = d(V_out/V_in + V_in/V_out) = −(R + 1/R)d.

At 0.1 ns this is −1.48 % per mrad. The sensitivity S = ∂ln R/∂ln k is 0.479 there, so with G held fixed the fitted k changes by −1.48/0.479 ≈ −3.1 % per mrad. For 10 mrad the linear estimate is too crude: refitting gives 150 W/(m K) for +10 mrad and 279 W/(m K) for −10 mrad, where the true value is 200.

- **Wrong criterion.** Demanding V_out = 0 at 0.1 ns would misplace the phase by 68 mrad and discard the memory signal. Continuity does not mean zero.

- **Noise.** Average N readings on each side, with independent noise σ in each channel. The component of the jump error perpendicular to the jump has standard deviation σ√(2/N), so the phase spread is σ√(2/N)/|jump|. For σ equal to 1 % of the jump and N = 20 this is 3.16 mrad. With the readings spread from 1 to 20 ps on each side, the mean jump is slightly smaller and the law gives 3.18 mrad; 4000 random trials gave 3.20 mrad. The resulting spread in k is about 10 % from the phase alone. The same noise also acts on the readings that are fitted: with 20 readings averaged at 0.1 ns the spread is about 12.5 %, and with a single reading two thirds of the fits fall between about 147 and 288 W/(m K).

- **Finite window.** V_out drifts. Reading at ±30 ps gives a phase error of 0.22 mrad with the pump stage, but −1.68 mrad with the probe stage if its delay factor is not removed first.

- **Pump light on the detector.** A small leak is almost the same just before and just after zero delay. It cancels in the jump, so the phase is still right, but it stays in the rotated signal. An out-of-phase leak of +0.5 % of the jump raises R at 0.1 ns by 8.4 %. It must be subtracted separately at each delay: with the pump stage, light scattered after the stage also reaches the detector earlier by t, so the phase of the leak turns by ω₀t.

- **Nonlinear reading.** If the signal is θ + bθ², a new pulse adds a term 2bθ₋a_nh(0⁺), where θ₋ is the temperature before it. Since θ₋ has an out-of-phase part, the jump is no longer purely real. The pulse also adds ba_n²h(0⁺)². For on/off modulation a_n² = a_n and this term has the phase of A, but an asymmetric waveform makes it a further error: a linear ramp gives −0.41 mrad in total for the b below. The numbers that follow are for on/off modulation. For an assumed b = 10⁻³ per K the error is −0.067 mrad, and it doubled, within the 5 % allowed, when the fluence was doubled.

**The model beside a real GaN sample**

The pulse rate of 80 MHz, modulation at 10 MHz, spot radius of 10 μm and material values are rough, illustrative inputs. The real GaN conductivity depends on the sample. Radial heat flow, neglected above, changes R at 0.1 ns by 3.3 %, or roughly 7 % in k if ignored in the fit. Temperature gradients in the film change R by 0.8 % at 0.1 ns and by 1.9 % at 3 ns. Steady heating by the pump is about 0.4 K on thick GaN. The modulation phase advances by 0.02 mrad during a 0.3 ps pulse.

The amplitude of the thermal wave falls by a factor e over √(2k/(Cω₀)) = 1.6 μm, but the wave is still felt beyond that depth. A GaN layer less than a few times this thick therefore needs its own substrate in the model. A single-path estimate of the phonon mean free path gives 46 nm, but the real spectrum is broad and this number does not bound the departure from Fourier's law. The fitted k may then be an effective value. These effects alter h and therefore the interpretation of R; as long as the response stays linear and real, they leave the phase criterion intact. The numerical output below lists the values used here.

Values computed for the example and the checks

```
pulse rate: 80 MHz
modulation frequency: 10 MHz
aluminium thickness: 80 nm
aluminium heat capacity: 2.43 J/(cm3 K)
aluminium conductivity: 180 W/(m K)
GaN conductivity: 200 W/(m K)
GaN heat capacity: 2.6 J/(cm3 K)
interface conductance: 100 MW/(m2 K)
absorbed fluence: 0.02 mJ/cm2
spot radius: 10 um
hidden instrument phase: 40 deg
square-wave factor, size: 0.3266
square-wave factor, phase: -67.5 deg
raw reading at -1 ps: in -0.00868 K, out -0.02014 K
raw reading at +1 ps: in 0.28925 K, out -0.17523 K
phase found from jump: -27.4996 deg
phase expected: -27.5 deg
phase error: 0.0072 mrad
same, film resolved in depth: 0.0022 mrad
corrected at -1 ps: in 0.00491 K, out -0.06697 K
corrected at +1 ps: in 1.03318 K, out -0.06697 K
jump, simulated: 1.028 K
jump, fluence/heat capacity: 1.029 K
ratio at 0.1 ns: simulated 14.766, formula 14.768
ratio at 1 ns: simulated 10.257, formula 10.258
ratio at 3 ns: simulated 5.156, formula 5.156
largest simulation-formula gap: 0.0054 %
slope change of V_out, pump stage: -2.04e-06 K/ns
slope change of V_out, probe stage: -0.06454 K/ns
predicted for probe stage: -0.06461 K/ns
probe-stage phase at 3 ns: 188.5 mrad
ratio at 3 ns if not undone: 2.503
phase error if V_out zeroed at 0.1 ns: -67.61 mrad
sensitivity of ratio to k at 0.1 ns: 0.479
ratio change per mrad: -1.48 %
fitted k with +10 mrad error: 149.8 W/(m K)
fitted k with -10 mrad error: 279.4 W/(m K)
noise: 1.0 % of jump, 20 readings on each side
phase spread, random trials: 3.2 mrad
phase spread, law: 3.18 mrad
window error at +-30 ps, pump stage: 0.22 mrad
window error at +-30 ps, probe stage: -1.68 mrad
readout nonlinearity 1e-03 per K: phase error -0.067 mrad
radial flow, ratio change at 0.1 ns: 3.3 %
film gradients, ratio change at 0.1 ns: 0.81 %
steady heating: 0.43 K
steady heating over 300 K: 0.14 %
phase in a 0.3 ps pulse: 0.019 mrad
out-of-phase leak of 0.5 % of jump: ratio change 8.4 %
thermal penetration depth: 1565 nm
phonon mean free path, single-path estimate at 5 km/s: 46 nm
```
